# Density-conserving relaxation and the diffusion pole of a two-dimensional electron channel

## The physical question

A potential of long wavelength is applied along a semiconductor channel and then removed. It leaves a pattern of electron-rich and electron-poor stripes. Collisions with phonons and impurities destroy the current within a momentum relaxation time, but they cannot remove electrons. If Coulomb forces are set aside, the stripes can disappear only by transport from one to the next, and this becomes slower as the wavelength grows.

A relaxation term that pulls the distribution towards one global equilibrium contradicts this: it erases the stripes wherever they are, in about one collision time. The cure is to relax towards a local equilibrium with the density actually present. The change is small in the kinetic equation and large in the response.

## Model and conventions

Electrons occupy one isotropic, parabolic two-dimensional subband with mass $m$, kinetic energy $E=mv^2/2$ and constant relaxation time $\tau$. The lattice holds the temperature $T$ fixed and absorbs momentum, so the local equilibrium has no drift. Transport is semiclassical and linear in the perturbation.

The potential energy is $U e^{i(qx-\omega t)}$, where $U$ is the total potential, including any produced by the electrons themselves. The response is $\chi=\delta n/U$. Further definitions are

$$w_0=-\frac{\partial f_0}{\partial E},\qquad K=\frac{\partial n}{\partial\mu}=\sum w_0,\qquad \langle X\rangle=\frac1K\sum w_0X,$$

$$a=1-i\omega\tau,\qquad b=qv\tau,\qquad D=\tfrac12\langle v^2\rangle\tau .$$

Here $f_0$ is the Fermi function and $\sum$ runs over all states per unit area, spin included.

## Linearised kinetic equation

With a target distribution $f_t$ still to be chosen,

$$\partial_tf+v_x\partial_xf-(\partial_xU)\,\partial_{p_x}f=-\frac{f-f_t}{\tau}.$$

Write $f=f_0+\delta f$ and $f_t=f_0+\delta f_t$. Since $\partial f_0/\partial p_x=-v_xw_0$, the force term is $+iqv_xUw_0$, and

$$(-i\omega+iqv_x)\delta f+iqv_xUw_0=-\frac{\delta f-\delta f_t}{\tau}.$$

Sum over states. The force term vanishes because $v_xw_0$ is odd in $v_x$. With $j=\sum v_x\delta f$,

$$-i\omega\,\delta n+iqj=-\frac{\delta n-\delta n_t}{\tau}.$$

Continuity requires the right side to vanish. The global choice $\delta f_t=0$ leaves a particle sink $-\delta n/\tau$. The local choice shifts the chemical potential until the densities agree:

$$\delta f_t=w_0\,\delta\mu,\qquad \delta n_t=K\delta\mu=\delta n .$$

Here $\delta\mu$ is measured from the local band edge. In a static potential $\delta f=-Uw_0$ gives $\delta\mu=-U$, so the target equals the distribution, the collision term vanishes, and streaming cancels the force.

## Solution for the response

Multiply the linearised equation by $\tau$ and collect $\delta f$:

$$(a+iqv_x\tau)\,\delta f=-iqv_x\tau\,Uw_0+w_0\,\delta\mu .$$

Divide by the bracket, sum over states and divide by $K$. With

$$A=\left\langle\frac1{a+iqv_x\tau}\right\rangle,\qquad
\left\langle\frac{iqv_x\tau}{a+iqv_x\tau}\right\rangle
=\left\langle1-\frac a{a+iqv_x\tau}\right\rangle=1-aA,$$

the result is

$$\frac{\delta n}{K}=-U(1-aA)+A\,\delta\mu .$$

For the global target the last term is absent:

$$\chi_g=-K(1-aA).$$

For the local target $\delta\mu=\delta n/K$. Moving that term to the left gives

$$\boxed{\chi=-K\frac{1-aA}{1-A}=\frac{\chi_g}{1-A}}$$

The angular part of $A$ can be done in closed form. Averaging the directions $\theta$ and $\pi-\theta$ removes the odd part; then set $t=\tan\theta$. For real $a>0$,

$$\frac2\pi\int_0^{\pi/2}\!\frac{a\,d\theta}{a^2+b^2\cos^2\theta}
=\frac2\pi\int_0^\infty\!\frac{a\,dt}{a^2t^2+a^2+b^2}
=\frac1{\sqrt{a^2+b^2}} .$$

Both sides are analytic for $\mathrm{Re}\,a>0$, so the identity extends there with the principal root:

$$A=\left\langle\frac1{\sqrt{a^2+b^2}}\right\rangle .$$

The energy average remains. In two dimensions the density of states is constant, so its weight is simply $w_0\,dE$.

As a test, the kinetic equation was solved on an energy-angle grid at $qv_T\tau=0.3$ and $0.7$, each with $\omega\tau=0.05$, $0.4$ and $1.5$, where $v_T=\sqrt{2k_BT/m}$. For the local target, the global target and the two further targets treated below, the grid value differed from the formula by at most $1.4\times10^{-5}$ of the formula's value.

## Where the singularities are

The condition $\mathrm{Re}\,a>0$ means $\mathrm{Im}\,\omega>-1/\tau$. There $a+iqv_x\tau$ cannot vanish, so $A$ and $\chi_g$ are analytic. The nonconserving response therefore has no pole in this half-plane. The conserving response can be singular there only where $A=1$.

Suppose $\mathrm{Im}\,a>0$. Then $a^2$ lies in the upper half-plane, and adding the real number $b^2$ keeps it there. The principal root has an argument between $0$ and $\pi/2$, so its reciprocal has a negative imaginary part for every speed. Hence $A\neq1$. Complex conjugation covers $\mathrm{Im}\,a<0$.

For real $a$, $A$ falls monotonically from $\langle1/b\rangle$ at $a\to0$ to zero at $a\to\infty$. At $a=1$ it is below one if $q\ne0$. There is thus one solution, with $0<a<1$, if

$$q<q_c=\frac{\langle1/v\rangle}{\tau},$$

and none for $q\ge q_c$. Writing $a=1-\gamma\tau$ places the pole at $\omega=-i\gamma$ with $0<\gamma<1/\tau$. A winding-number count of the zeros in this half-plane for the example below gave one at $0.5q_c$ and none at $1.3q_c$. These statements concern $\mathrm{Im}\,\omega>-1/\tau$ only. At finite temperature the distribution of $v_x$ is smooth, so $A$ can be continued across $\mathrm{Re}\,a=0$. For $q$ somewhat above $q_c$ the root then lies at $a<0$, with $\gamma>1/\tau$.

Near the pole, $1-A\simeq i\tau A'(a)(\omega+i\gamma)$, where $A'=dA/da<0$. The numerator is $1-aA=1-a=\gamma\tau$. The residue is therefore

$$\operatorname{Res}\chi=-\frac{iK\gamma}{|A'(a)|},$$

which is nonzero. The pole is simple because $A'\ne0$.

## Long wavelengths

Let $X=Dq^2\tau$ and $R=\langle v^4\rangle/\langle v^2\rangle^2$. Then $\langle b^2\rangle=2X$ and $\langle b^4\rangle=4RX^2$. Expanding the root at small $b$ gives

$$A=\frac1a-\frac X{a^3}+\frac{3RX^2}{2a^5}+\cdots .$$

To first order in $X$,

$$1-aA=\frac X{a^2},\qquad 1-A=\frac1a\left(-i\omega\tau+\frac X{a^2}\right),$$

because $a-1=-i\omega\tau$. The ratio is

$$\chi\simeq-K\frac{Dq^2/a}{-i\omega+Dq^2/a^2}.$$

**Slow response.** For $|\omega|\tau\ll1$, $a\to1$ and

$$\chi\simeq-K\frac{Dq^2}{Dq^2-i\omega}.$$

This is the diffusive pole, $\omega=-iDq^2$. At fixed $q$ and $\omega\to0$ the response is $-K$; at fixed $\omega\neq0$ and $q\to0$ it vanishes. The two limits do not commute because electrons need a time $1/(Dq^2)$ to move between the stripes.

**Fast response.** At fixed $\omega\ne0$ and $q\to0$,

$$\chi\simeq-\frac{KDq^2}{-i\omega(1-i\omega\tau)}=\frac{nq^2}{m\omega(\omega+i/\tau)} .$$

The last form uses $KD=n\tau/m$. To obtain it, note that $D=\langle E\rangle\tau/m$. With constant density of states $g$, integration by parts gives $K\langle E\rangle=g\int_0^\infty Ew_0\,dE=g\int_0^\infty f_0\,dE=n$. In terms of the mobility $\mu_e=e\tau/m$, this is the Einstein relation for any degeneracy, $D=\mu_en/(eK)$.

**Correction to the pole.** Set $a=1-x$ with $x=\gamma\tau$. To second order in small quantities, $A=1$ becomes

$$0=x+x^2-X(1+3x)+\tfrac32RX^2.$$

Insert $x=X+cX^2$. The second-order terms give $c+1-3+\tfrac32R=0$, so

$$\gamma=Dq^2\left[1+\left(2-\tfrac32R\right)Dq^2\tau+\cdots\right].$$

For dilute carriers $\langle E^2\rangle=2\langle E\rangle^2$, so $R=2$ and the coefficient is $-1$. For fully degenerate carriers $R=1$ and it is $+1/2$. In that second case one speed $v_F$ contributes, and $A=1$ can be solved directly:

$$\gamma=\frac{1-\sqrt{1-(qv_F\tau)^2}}\tau,\qquad qv_F\tau<1 .$$

## What the global targets get wrong

At $\omega=0$ the target $f_0(E)$ gives $\chi_g\simeq-KDq^2\tau$ instead of $-K$. Particles are removed faster than they can diffuse into the potential wells.

One may try to repair this with the target $f_0(E+U)$, for which $\delta f_t=-Uw_0$. The sum over states then gives

$$\chi_s=-K[1-aA+A]=-K[1+i\omega\tau A].$$

The static value is now right. But $\chi_s$ is analytic for $\mathrm{Im}\,\omega>-1/\tau$, so the diffusion pole is still missing. At $q=0$, where $A=1/a$, it gives $-K/(1-i\omega\tau)$: a uniform oscillating potential changes the number of electrons. Correct statics do not ensure conservation.

## Evaluation

If $\chi_g$ is already available, substitute $A=(1+\chi_g/K)/a$ into the boxed result:

$$\chi=\frac{(1-i\omega\tau)\chi_g}{-i\omega\tau-\chi_g/K}.$$

At small $q$ and $\omega$ both $1-A$ and $1-aA$ are differences of nearly equal numbers. With $r=\sqrt{a^2+b^2}$, the identities $r^2-a^2=b^2$ and $a^2-1=-2i\omega\tau-\omega^2\tau^2$ give forms without that subtraction:

$$1-aA=\left\langle\frac{b^2}{r(r+a)}\right\rangle,\qquad
1-A=\left\langle\frac{b^2-2i\omega\tau-\omega^2\tau^2}{r(r+1)}\right\rangle .$$

The value at $q=\omega=0$ must be fixed by the order of limits. When searching for the pole, set $a=1-x$ and solve $A=1$ on $0<x<1$, after checking $q<q_c$.

## Worked example: a GaAs quantum well

Take rough values for a high-mobility GaAs channel: $m=0.067m_0$, $T=300$ K, $n=10^{12}$ cm$^{-2}$ and $\mu_e=7000$ cm²/Vs. The density wavelength is 5000 nm.

The mobility fixes $\tau=m\mu_e/e=0.267$ ps, and $v_T\tau=98$ nm. The chemical potential lies 28 meV above the subband edge, close to $k_BT=25.9$ meV, so the gas is moderately degenerate. With $K=2.096\times10^{13}$ cm$^{-2}$eV$^{-1}$,

$$D=\frac{\mu_en}{eK}=\frac{7000\times10^{12}}{2.096\times10^{13}}\ \frac{\mathrm{cm^2}}{\mathrm s}=334\ \mathrm{cm^2/s}.$$

The dilute formula $\mu_ek_BT/e$ would give 181 cm²/s. Since $q=1.2566\times10^4$ cm$^{-1}$,

$$Dq^2=334\times(1.2566\times10^4)^2\ \mathrm{s^{-1}}=5.27\times10^{10}\ \mathrm{s^{-1}},\qquad Dq^2\tau=0.0141.$$

The correction coefficient is $-0.272$, which lowers the rate by $0.272\times0.0141=0.4\%$. The pole is at $\gamma=5.25\times10^{10}$ s$^{-1}$: a decay time of 19.0 ps, or 8.4 GHz for $\gamma/2\pi$. At 1000 nm the decay time is 0.795 ps against a diffusive estimate of 0.759 ps. At 584 nm, where $q=q_c$, the rate reaches $1/\tau$. Somewhat below that wavelength the continued pole still sets the late-time decay, with $\gamma\tau=1.15$ at 550 nm and $1.46$ at 500 nm, but it is no longer slower than a collision.

The magnitudes $|\chi|/K$ at 5000 nm are:

| $\omega/(Dq^2)$ | local | $f_0(E)$ | $f_0(E+U)$ |
|---|---:|---:|---:|
| 0 | 1.000 | 0.0136 | 1.000 |
| 1 | 0.706 | 0.0136 | 1.000 |
| 10 | 0.098 | 0.0134 | 0.991 |

The local response falls near $\omega=Dq^2$, where the diffusive form gives $1/\sqrt2$. Neither global target shows this scale. The first is too small by a factor of 73 in the static limit; the second barely falls.

A free-decay simulation used the nonlinear local Fermi function, with a shorter wave, $qv_T\tau=0.5$, and an initial modulation of $\mu$ by $10^{-3}k_BT$. Between $12\tau$ and $16\tau$ it gave $\gamma\tau=0.22205$; the pole is at $0.22204$. After $4\tau$ the fraction of the initial density wave left was 0.499 with the local target and 0.0008 with the global one. The latter is below $e^{-4}=0.018$ because free streaming also mixes the stripes; it is especially small at this moment because the amplitude changes sign near $4.25\tau$.

## Coulomb forces and a gate

The pole of $\chi$ describes the response to the total potential. Charged electrons also create a potential. In mean field $U=U_{\rm ext}+V(q)\delta n$, so

$$\frac{\delta n}{U_{\rm ext}}=\frac{\chi}{1-V(q)\chi},$$

and the free charge modes satisfy $1-V\chi=0$. The decay times below are those of the slowest mode.

For a grounded gate at distance $d$, with permittivity $\varepsilon$ everywhere, the potential varies as $\sinh[q(d-z)]$ between sheet and gate and as $e^{qz}$ below the sheet. The jump in slope gives $\varepsilon q(\coth qd+1)\phi=\rho$ for sheet charge $\rho$. Since $\coth qd+1=2/(1-e^{-2qd})$,

$$V(q)=\frac{e^2(1-e^{-2qd})}{2\varepsilon q}.$$

Inserting the slow diffusive response yields

$$\gamma_{\rm gated}\simeq Dq^2[1+KV(q)],\qquad \gamma_{\rm gated}\tau\ll1 .$$

With $d=30$ nm and relative permittivity 12.9, $KV=8.50$. The formula predicts a decay time of 2.00 ps; the full response gives 1.73 ps. Here $\gamma_{\rm gated}\tau$ is no longer very small. Keeping $a=1-\gamma_{\rm gated}\tau$ in the long-wavelength response turns $1-V\chi=0$ into $\gamma_{\rm gated}=Dq^2(1/a^2+KV/a)$, which gives 1.64 ps. The carriers' inertia thus shortens the decay time, and higher orders in $q$ undo part of that change. The charge decays 11 times faster than the bare density pole suggests.

## Limits of the model in a real channel

The Coulomb force is the largest correction found here. The gate weakens it but does not remove it: at 5000 nm, $KV$ would be 117 without the gate instead of 8.50. The formula for $\gamma_{\rm gated}$ does not apply at such coupling, where the charge mode is a damped plasma oscillation. Hence 19 ps must not be used as the charging time of this gated channel. The 5000 nm wave is also much longer than the gate of a modern short-channel transistor. A channel shorter than a few times $v_T\tau=98$ nm is outside the diffusive regime. Collisions between electrons, which conserve their total momentum, are also left out. At room temperature they can be as frequent as collisions with the lattice, and they can then change the short-wave results, including the behaviour near and below 584 nm: further density modes, some of them oscillating, may appear there, although the loss of momentum to the lattice still damps them in a time of order $\tau$.

The local target also assumes that energy relaxes to the lattice in the same time $\tau$ as momentum. In GaAs at room temperature, polar optical phonons exchange energies comparable with $k_BT$, and a single constant $\tau$ is a rough description. The opposite limit is elastic scattering, where each energy shell conserves its own density. The derivation above then applies shell by shell, and at low frequency and long wavelength

$$\chi_{\rm el}\simeq-K\left\langle\frac{D_Eq^2}{D_Eq^2-i\omega}\right\rangle,\qquad D_E=\tfrac12v^2\tau .$$

One pole becomes a distribution of rates. At $\omega=Dq^2$ the complex response differs from the local one by 18.5%, relative to the local value.

If $\tau$ depends on energy, matching the density no longer conserves particles. The target must instead satisfy $\sum(\delta f-w_0\delta\mu)/\tau(E)=0$. With $\tau\propto\sqrt E$ and the mobility held fixed, this changes $\gamma$ by $-1.7\%$.

Other estimates for the same channel are smaller than the Coulomb effect. A rough nonparabolicity of 0.6 eV$^{-1}$ lowers $D$ by 11% at fixed $\tau$ and density. A 10 nm well with a 0.25 eV barrier holds about 5% of the electrons in its second subband. The ratio $\hbar/(\tau k_BT)$ is 0.095, and the finite-$q$ quantum scale $\hbar qv_T/k_BT$ is 0.012, which supports the semiclassical treatment here. A 1 meV static wave changes the density by 2.1%, with a peak field near $10^{-5}$ MV/cm, so the linear response is appropriate at that amplitude.

The remaining computed values are listed in the numerical output.

## Values computed for the example and the checks

```
mass 0.067 m0, temperature 300 K
density 1.00e+12 cm^-2, mobility 7000 cm2/Vs
density wavelength 5000 nm
kT 25.85 meV, mu - subband edge 28.26 meV
K = dn/dmu 2.096e+13 cm^-2 eV^-1
tau 0.2667 ps, vT 3.684e+07 cm/s, vT tau 98.2 nm
D 333.9 cm2/s; dilute value mobility*kT/e 181.0 cm2/s
q 1.2566e-03 nm^-1, q vT tau 0.1235, D q^2 tau 0.01406
D q^2 5.2735e+10 s^-1, exact pole gamma 5.2541e+10 s^-1
decay time 1/gamma 19.03 ps
gamma/(2 pi) 8.36 GHz
critical wavelength 2 pi/q_c 584 nm
poles at 0.5 q_c: 1; at 1.3 q_c: 0
wavelength 1000 nm: 1/gamma 0.795 ps, 1/(D q^2) 0.759 ps
wavelength 2000 nm: 1/gamma 3.093 ps, 1/(D q^2) 3.034 ps
wavelength 10000 nm: 1/gamma 75.923 ps, 1/(D q^2) 75.851 ps
correction 2 - 3R/2 at mu/kT = -6, example, 30: -0.998, -0.272, 0.495
|chi|/K for targets local, global f0(E), global f0(E+U):
  omega/(D q^2) =  0.0: 1.00000, 0.01363, 1.00000
  omega/(D q^2) =  0.1: 0.99500, 0.01363, 1.00000
  omega/(D q^2) =  1.0: 0.70574, 0.01363, 0.99991
  omega/(D q^2) = 10.0: 0.09824, 0.01339, 0.99076
test wave q vT tau = 0.5: gamma tau simulated 0.22205, pole 0.22204
same wave after 4 tau: local 0.4986, global 0.00078
|residue|/K * tau at the pole: local 0.2691, global 2.4e-14
largest relative error, grid response vs formulas 1.4e-05
Effects outside the bare model:
gate at 30 nm, permittivity 12.9: K V(q) 8.50
gated decay time 1.73 ps, from D q^2 (1+KV) 2.00 ps
gated rate / bare rate 11.00
no energy relaxation: |chi| change at omega = D q^2, complex relative 18.5 %
tau ~ sqrt(E), same mobility: gamma change -1.67 %
nonparabolicity 0.6 /eV, same tau: D change -10.9 %
well 10 nm, barrier 0.25 eV: subband gap 93.1 meV, second-subband share 5.2 %
collisional broadening hbar/(tau kT) 0.095
finite-q quantum scale hbar q vT/kT 0.0118
1 meV wave: static density change 2.10 %, peak field 1.26e-05 MV/cm
```
